\section*{Barrier bias from fitting one threshold to a two-valley ballistic-emission spectrum}

\section{Problem}

In ballistic-electron-emission microscopy a tip injects electrons through a vacuum gap into a thin metal film. Some of them cross the film and enter the semiconductor beneath it. The collector current is recorded against tip voltage \(V\) at constant tunnel current. Energies are measured from the Fermi level of the film, in eV, and voltages in V, so an electron at the tip Fermi level has an energy numerically equal to \(V\).

A synthetic spectrum for gold on n-type GaAs(001) at 300 K has these round parameters:
\begin{itemize}
\item \(\Gamma\)-valley threshold \(\phi_\Gamma=0.90\) eV, which is the Schottky barrier sought;
\item L-valley threshold \(\phi_L=1.20\) eV;
\item amplitudes \(a_\Gamma=50\) and \(a_L=100\) pA/V\(^2\) of the quadratic threshold laws;
\item 161 points from 0.70 to 1.50 V in 5 mV steps, with independent Gaussian noise of 0.10 pA rms.
\end{itemize}
Find the barrier that results from fitting one quadratic threshold over the full range. Explain its error, find how the error depends on the window, and give a better fit.

\section{A tempting solution}

The L valley adds current only near and above 1.20 V. The barrier is the voltage at which current first appears, and that onset belongs to the \(\Gamma\) valley. The extra current should therefore enter the fitted amplitude and leave the threshold alone. So one fits
\[
I(V)=A_1(V-\phi)^2\quad (V>\phi),
\]
with its thermally rounded form at 300 K, to all 161 points.

The fit gives \(\phi=0.992\) eV and \(A_1=101\) pA/V\(^2\), with \(R^2=0.997\). In 150 repeated synthetic spectra the fitted threshold scatters by only 0.75 meV. The reported barrier would be \(0.992\pm0.001\) eV.

\section{Where it fails}

The true threshold is 0.90 eV, so the error is about 92 meV, some 90 times the quoted uncertainty. The faulty step is the claim that the onset fixes the fitted threshold. The fitted curve responds to its threshold as
\[
\frac{\partial I}{\partial\phi}=-2A_1(V-\phi),
\]
which vanishes at the onset, so the points there hardly constrain \(\phi\). The amplitude is fitted as well, and this decides how the other points act. Let \(t\) be the distance above the fitted threshold and \(\ell\) its value at the top of the window. The condition for the best fit, Eq.~(\ref{eq:B}) below, weights the current by \(t(5t-4\ell)\). Extra current in the top fifth of this range therefore raises \(\phi\), and extra current below it lowers \(\phi\). The L-valley current is concentrated towards the top, and its net effect is to raise \(\phi\). A single parabola imitates the steeper rise by starting later with a larger amplitude.

The noise-free currents, in pA, show the compromise:

\begin{center}
\begin{tabular}{cccc}
\(V\) (V) & \(\Gamma\) part & L part & one-threshold fit\\
1.00 & 0.61 & 0.00 & 0.15\\
1.20 & 4.61 & 0.11 & 4.63\\
1.35 & 10.24 & 2.47 & 13.23\\
1.50 & 18.11 & 9.22 & 26.39
\end{tabular}
\end{center}

The fit is too low at 1.00 V, too high at 1.35 V and too low again at 1.50 V. Its rms misfit is 0.40 pA. Adding this to the noise in quadrature predicts a reduced chi-square near \(1+(0.40/0.10)^2=17\), and the noisy spectrum gives 17.1. A high \(R^2\) says only that the misfit is small compared with the total variation of the current. It does not say that the misfit is compatible with the noise.

\section{The threshold law}

Let a parabolic valley have mass tensor \(M\), and let \(\varepsilon\) be the energy above its minimum. Its states up to \(\varepsilon\) fill the ellipsoid
\[
\tfrac12\hbar^2\,\mathbf k^{T}M^{-1}\mathbf k\le\varepsilon .
\]
Minimizing the left side over the normal component \(k_z\) leaves \(\tfrac12\hbar^2\mathbf k_\parallel^{T}M_\parallel^{-1}\mathbf k_\parallel\), where \(M_\parallel\) is the in-plane \(2\times2\) block of \(M\). The projection on the interface is thus an ellipse of area
\[
\mathcal A(\varepsilon)=\frac{2\pi\varepsilon}{\hbar^2}\sqrt{\det M_\parallel}.
\]
The number of transverse modes is proportional to this area, hence to \(\varepsilon\). This holds for the tilted L ellipsoids too: a direct sum of the flux in three-dimensional momentum space agrees with the integrated formula to 0.03\%.

Assume now that the injected current per unit energy, and the mean transmission per mode, vary little over the window. At zero temperature the collector current of one valley is then
\[
I\propto\int_\phi^{V}(E-\phi)\,dE=\tfrac12(V-\phi)^2 ,
\]
which is the quadratic law. At temperature \(T\) the Fermi edge of the tip replaces \(x^2\), with \(x=V-\phi\), by
\begin{equation}
K(x)=2\int_0^\infty\frac{\varepsilon\,d\varepsilon}{1+e^{(\varepsilon-x)/kT}}
=-2(kT)^2\,\mathrm{Li}_2\!\left(-e^{x/kT}\right).
\label{eq:warm}
\end{equation}
Here \(kT=25.85\) meV, written as an energy in eV in the formula. Far above threshold \(K\to x^2+\pi^2(kT)^2/3\), and at threshold \(K(0)=\pi^2(kT)^2/6\).

On a (001) face the L valleys lie away from zero transverse momentum. Electrons injected close to the normal need scattering to reach them, so \(a_L\) is a free parameter. With rough masses of 0.067 for \(\Gamma\) and 1.9 and 0.075 for L, in units of the free-electron mass, the four L valleys offer 18.6 times as many modes as \(\Gamma\) at equal excess energy. The chosen ratio \(a_L/a_\Gamma=2\) thus means that an L mode carries on average \(2/18.6\approx0.11\) of the current of a \(\Gamma\) mode. This factor combines injection, scattering and transmission.

\section{The bias of the one-threshold fit}

\subsection{Normal equations}

Take zero temperature and dense, uniform sampling. Let \(x=V-\phi_\Gamma\), and define
\[
\Delta=\phi_L-\phi_\Gamma,\qquad \rho=\frac{a_L}{a_\Gamma},\qquad W=V_{\max}-\phi_\Gamma>\Delta .
\]
In units of \(a_\Gamma\) the spectrum is \(f(x)=x_+^2+\rho(x-\Delta)_+^2\), where \(y_+=\max(y,0)\). The fit is \(A(x-b)_+^2\), so \(b\) is the barrier bias. The window starts below \(\phi_\Gamma\), and the fitted threshold is sought inside it.

Let \(t=x-b\), \(\ell=W-b\) and \(M_n=\int_0^\ell t^nf\,dt\). Setting the derivatives of \(\int(f-At_+^2)^2dx\) with respect to \(A\) and \(b\) to zero gives
\[
M_2=A\int_0^\ell t^4dt=\frac{A\ell^5}{5},\qquad
M_1=A\int_0^\ell t^3dt=\frac{A\ell^4}{4}.
\]
Eliminating \(A\) leaves one condition on \(b\):
\begin{equation}
B\equiv5M_2-4\ell M_1=0 .
\label{eq:B}
\end{equation}
Since \(B\) is linear in \(f\), each valley can be treated separately.

\subsection{A valley starting below the fitted threshold}

If the valley starts a distance \(c\ge0\) below \(b\), then \(f=(t+c)^2\) and
\begin{align*}
5M_2&=\ell^5+\tfrac52c\ell^4+\tfrac53c^2\ell^3,\\
4\ell M_1&=\ell^5+\tfrac83c\ell^4+2c^2\ell^3,\\
B_{\rm below}&=-\tfrac16c\ell^4-\tfrac13c^2\ell^3
=-\tfrac16c\,\ell^3(\ell+2c).
\end{align*}

\subsection{A valley starting above the fitted threshold}

If it starts a distance \(d\ge0\) above \(b\), put \(s=t-d\) and \(h=\ell-d\). Then \(f=s^2\) for \(0<s<h\), and
\begin{align*}
5M_2&=5\int_0^h(s+d)^2s^2ds=h^5+\tfrac52dh^4+\tfrac53d^2h^3,\\
4\ell M_1&=4(h+d)\left(\tfrac14h^4+\tfrac13dh^3\right)
=h^5+\tfrac73dh^4+\tfrac43d^2h^3,\\
B_{\rm above}&=\tfrac16dh^4+\tfrac13d^2h^3=\tfrac16d\,h^3(h+2d).
\end{align*}

\subsection{The bias equation}

For \(0<b<\Delta\) the \(\Gamma\) valley has \(c=b\), so \(\ell+2c=W+b\). The L valley has \(d=\Delta-b\) and \(h=W-\Delta\), so \(h+2d=W+\Delta-2b\). Setting \(B=0\) gives
\begin{equation}
b(W-b)^3(W+b)=\rho(\Delta-b)(W-\Delta)^3(W+\Delta-2b).
\label{eq:bias}
\end{equation}

To see that a root is the best fit, insert the best \(A\) at fixed \(b\). The squared misfit becomes \(\int f^2dx-G\) with \(G=5M_2^2/\ell^5\). Because \(dM_2/db=-2M_1\) and \(d\ell/db=-1\),
\[
\frac{dG}{db}=5\left(-\frac{4M_1M_2}{\ell^5}+\frac{5M_2^2}{\ell^6}\right)=\frac{5M_2}{\ell^6}\,B .
\]
For \(b\le0\) both valleys start at or above the fitted threshold, the L valley strictly above, so \(B>0\). For \(b\ge\Delta\) both start at or below it, the \(\Gamma\) valley strictly below, so \(B<0\). The best fit therefore lies strictly between the two true thresholds, and the barrier is overestimated.

There is one root if the ratio \(R\) of the left to the right side of Eq.~(\ref{eq:bias}) increases steadily from 0 to infinity. With \(p=W-b\) and \(q=\Delta-b<p\),
\[
\frac{d\ln R}{db}=\frac1b+\frac1{W+b}+\frac1q+\frac2{p+q}-\frac3p .
\]
For \(b<W/2\), the terms \(1/b\), \(1/q\) and \(2/(p+q)\) each exceed \(1/p\), so the sum is positive. For \(b\ge W/2\), use
\[
\frac1q+\frac2{p+q}-\frac3p=\frac{p^2-3q^2}{pq(p+q)} .
\]
Here \(q/p\) decreases with \(b\), so it is at most \(2\Delta/W-1\). The expression is non-negative if this is at most \(1/\sqrt3\), that is, if \(\Delta\le0.788W\). This sufficient condition covers every window above the L threshold used below.

\subsection{Limits}

For a weak L valley, \(b\) is small and Eq.~(\ref{eq:bias}) gives, to first order in \(\rho\),
\[
b\simeq\rho\Delta\left(1-\frac{\Delta}{W}\right)^3\left(1+\frac{\Delta}{W}\right).
\]
For \(\rho=0.02\), \(\Delta=0.30\) eV and \(W=0.60\) eV this is 1.125 meV, against 1.122 meV from direct minimization. The cube makes the bias small when the window passes the L threshold only slightly.

For a dominant L valley, \(b\to\Delta\): the fit then measures the L threshold. For \(W\gg\Delta\) the equation reduces to \(b=\rho(\Delta-b)\), or \(b=\rho\Delta/(1+\rho)\), and the fit returns the amplitude-weighted mean of the two thresholds. This last limit belongs to the mathematical model, since the quadratic law itself fails far above threshold.

\section{Numbers for the spectrum}

With \(W=0.60\) eV, \(\Delta=0.30\) eV and \(\rho=2\), Eq.~(\ref{eq:bias}) gives \(b=0.0894\) eV. Substitution confirms it:
\begin{align*}
0.0894\,(0.5106)^3(0.6894)&=0.0082,\\
2(0.2106)(0.30)^3(0.7212)&=0.0082 .
\end{align*}
Direct minimization of the squared misfit gives the same 89.4 meV. Fitting noise-free 300 K data at the actual sampling points with Eq.~(\ref{eq:warm}) gives 91.4 meV. Temperature and finite sampling together thus change the bias by 2 meV. With the L valley removed from the data, the bias vanishes.

With all else fixed, the upper end of the window controls the error:

\begin{center}
\begin{tabular}{ccc}
\(V_{\max}\) (V) & bias, \(T=0\) (meV) & bias, 300 K (meV)\\
1.20 & 0 & 2.8\\
1.30 & 16.1 & 23.3\\
1.40 & 55.3 & 59.7\\
1.50 & 89.4 & 91.4
\end{tabular}
\end{center}

The 2.8 meV left at 1.20 V comes from the thermal tail of the L valley, which already supplies \(a_LK(0)=0.11\) pA there.

If the biased barrier is used to predict a thermionic saturation current, with the prefactor held fixed, the prediction is too low by the factor
\[
e^{b/kT}=e^{91.4/25.85}\approx34 .
\]

\section{The better fit}

Fit both thresholds and both amplitudes:
\[
I(V)=a_\Gamma K(V-\phi_\Gamma)+a_LK(V-\phi_L).
\]
The same noisy spectrum now gives \(\phi_\Gamma=0.899\) eV, \(\phi_L=1.199\) eV, and amplitudes of 49.5 and 100.2 pA/V\(^2\). The reduced chi-square is 0.81.

Let \(J\) hold the derivatives of the current with respect to the four parameters, and let \(\sigma\) be the noise. The linearized covariance \(\sigma^2(J^TJ)^{-1}\) predicts standard errors of 3.3 meV for \(\phi_\Gamma\) and 5.0 meV for \(\phi_L\). The 150 repeated spectra scatter by 3.4 and 5.3 meV. The one-threshold fit scatters less, but about a value that is wrong by 91 meV.

Stopping a one-threshold fit at 1.20 V gives a standard error of 3.2 meV, about the same as the two-threshold fit, plus the 2.8 meV thermal bias. It requires knowing where the L valley begins. Without that knowledge, one can lower \(V_{\max}\) and watch the fitted threshold. A drift of several times the statistical error shows that one quadratic threshold does not describe the data, though it does not by itself identify the cause.

\section{What the two-threshold model leaves out}

The data so far obeyed the fitted law. Each row below adds one effect to noise-free 300 K data and refits with the simple models. The last row instead fits the unchanged data with the zero-temperature law. Entries are total errors of \(\phi_\Gamma\) in meV.

\begin{center}
\begin{tabular}{lcc}
effect & two thresholds & one threshold\\
X valley & \(+8\) & \(+105\)\\
tunnel energy distribution & \(-26\) & \(+49\)\\
nonparabolic \(\Gamma\) valley & \(+8\) & \(+99\)\\
interface reflection & \(+51\) & \(+144\)\\
zero-temperature law & \(-10\) & \(+82\)
\end{tabular}
\end{center}

The X valley starts 0.48 eV above \(\Gamma\) with 100 pA/V\(^2\). The tunnel current per unit energy falls below the tip Fermi level as \(e^{-(V-E)/E_0}\), normalized to constant total current, with \(E_0=0.488\) eV for a 0.8 nm gap and a rectangular 4 eV barrier, whose tilt with tip voltage is neglected. The \(\Gamma\) mode count is multiplied by \(1+\alpha\varepsilon\) with \(\alpha=0.613\) eV\(^{-1}\). Reflection is represented by a transmission proportional to \(\sqrt\varepsilon\) in both valleys. For an abrupt step the transmission of a mode is \(4r/(1+r)^2\), and the \(\sqrt\varepsilon\) law is its limit for small \(r\). How long that limit lasts depends on the matching condition at the interface. If \(r\) is the ratio of the normal velocities in the semiconductor and in free-electron gold, the light masses bring \(r\) close to 1 inside the window, and the two-threshold error is about \(+21\) meV. If \(r\) is the ratio of the normal wave numbers, it stays small, and the error is about \(+46\) meV. The reflection row lies above both of these estimates.

The signs of the two-threshold errors in the tunnel-distribution and nonparabolic rows can be understood from the curvature of the spectrum. For a single valley \(f=x^2+\gamma x^3\) with small \(\gamma\), the cubic term adds \(\gamma W^6(5/6-4/5)=\gamma W^6/30\) to \(B\), while a small shift adds \(-bW^4/6\). Hence \(b\simeq\gamma W^2/5\): a steeper law raises the fitted threshold and a flatter one lowers it. Nonparabolicity gives \(\gamma=2\alpha/3>0\), and the tunnel distribution gives \(\gamma=-1/(3E_0)<0\) before normalization. This argument covers one valley and one threshold; the two-threshold errors in the table have the same signs.

The thresholds chosen here are roughly those of real gold contacts on GaAs(001), with a barrier near 0.9 eV and an L valley about 0.3 eV higher. The amplitude ratio is a choice, since it depends on scattering in the film and at the interface, and so is the noise of 0.10 pA. Real contacts break the assumption of constant injection and transmission. In the cases above this moves the two-threshold barrier by \(-26\) to \(+51\) meV, so the statistical error of 3 meV is not the accuracy of the barrier. These figures are not bounds, since they follow the chosen parameters: \(E_0=0.25\) eV turns the \(-26\) meV into \(-37\) meV, and an X amplitude of 300 pA/V\(^2\) turns the \(+8\) meV of the X row into \(+22\) meV.

The threshold also refers to the barrier in the field of the junction. At a doping of \(10^{16}\) cm\(^{-3}\) the interface field is 0.047 MV/cm, and the image force lowers the barrier by 23 meV with the static dielectric constant 12.9, or by 25 meV if the optical value 10.9 is used in the image term. This lowering must be added back to obtain the zero-field value. The output also lists the tunnelling energy \(E_{00}=2.0\) meV of the depletion layer. Since it is far below \(kT\), thermal electrons cross near the top of the barrier and not deep below it. It does not measure tunnelling just below the top, which rounds the threshold further and is left out here. The numerical output lists the values used here.

\section*{Computed results}
\begin{verbatim}
inputs: phi_G 0.90 eV, phi_L 1.20 eV, kT 25.85 meV
a_G 50, a_L 100 pA/V^2, rho 2.0, noise 0.10 pA
window 0.70-1.50 V, step 5 mV, 161 points
D 0.30 eV, W 0.60 eV
flux sum / formula, tops 0.3 and 0.6: 0.9998 0.9997
masses (m0): G 0.067, L long 1.9, L trans 0.075
projected L mass 0.311 m0; mode ratio 4L/G 18.6
bias, equation, T=0:      89.38 meV
bias, direct minimum, T=0: 89.38 meV
bias, 300 K noise-free:   91.37 meV
its amplitude 101.1 pA/V^2, rms misfit 0.400 pA
bias with L valley removed: 0.0000 meV
weak L, rho 0.02: formula 1.125, direct 1.122 meV
V (V) | G part | L part | one-threshold fit (pA), noise-free
0.90 | 0.055 | 0.000 | 0.004
1.00 | 0.609 | 0.000 | 0.146
1.20 | 4.610 | 0.110 | 4.625
1.35 | 10.235 | 2.469 | 13.231
1.50 | 18.110 | 9.220 | 26.388
noisy, two thresholds: 0.8991, 1.1987 eV
  amplitudes 49.5, 100.2 pA/V^2, red. chi2 0.81
noisy, one threshold: 0.9917 eV, amplitude 101.1 pA/V^2
  red. chi2 17.08, R^2 0.99705
predicted std errors, two-fit: 3.27, 4.96 meV
spread of 150 two-fits:     3.41, 5.28 meV
one-fits: mean bias 91.48, spread 0.75 meV
one-fit stopped at phi_L: std error 3.22 meV
window top (V) | bias T=0 equation | bias 300 K fit (meV)
1.20 | 0.00 | 2.78
1.30 | 16.11 | 23.28
1.40 | 55.27 | 59.70
1.50 | 89.38 | 91.37
saturation current too low by factor 34.3
tunnel gap 0.8 nm, 4.0 eV: decay energy 0.488 eV
nonparabolicity 0.613 /eV; X valley 0.48 eV above G, 100 pA/V^2
effect in data | error of phi_G: two-fit | one-fit (meV)
X valley | 8.4 | 104.8
tunnel energies | -25.7 | 49.4
nonparabolic G | 7.9 | 99.0
reflection | 50.8 | 143.6
cold law on 300 K data | -9.6 | 81.9
doping 1e+16 cm^-3: field 0.0474 MV/cm
image lowering 23.0 meV, tunnelling energy E00 2.00 meV
\end{verbatim}
